# Power saturation of homogeneous and inhomogeneous spin resonances from the Bloch equations: verification in Python

```python
# Result under test: steady-state Bloch absorption at line centre.
#   homogeneous line:      a = M0 w1 T2 / (1 + S),  S = w1^2 T1 T2
#   broad packet spread:   a = pi M0 w1 g(0) / sqrt(1 + S)
# together with the finite-width Gaussian and Lorentzian packet spreads.
# w1 = gamma*B1 (B1 = rotating amplitude), delta = w0 - w, M0 = 1,
# x = sqrt(S), s = sqrt(1+S), b = sigma*T2 (Gaussian), c = G*T2 (Lorentzian).
# Dimensionless work uses T2 = 1 and T1 = r.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx, voigt_profile


def bloch_steady(delta, w1, T1, T2, T2_inphase=None):
    """Solve the rotating-frame Bloch equations; return u, a = -v, Mz."""
    delta = np.atleast_1d(np.asarray(delta, float))
    Tu = T2 if T2_inphase is None else T2_inphase
    A = np.zeros((delta.size, 3, 3))
    A[:, 0, 0] = -1 / Tu
    A[:, 0, 1] = -delta
    A[:, 1, 0] = delta
    A[:, 1, 1] = -1 / T2
    A[:, 1, 2] = -w1
    A[:, 2, 1] = w1
    A[:, 2, 2] = -1 / T1
    rhs = np.zeros((delta.size, 3, 1))
    rhs[:, 2, 0] = -1 / T1
    M = np.linalg.solve(A, rhs)[:, :, 0]
    return M[:, 0], -M[:, 1], M[:, 2]


def gauss_grid(b):
    h = min(0.1, b / 10)
    n = int(np.ceil(9 * b / h))
    y = h * np.arange(-n, n + 1)
    weight = np.exp(-0.5 * (y / b)**2)
    return y, weight / weight.sum()


def gauss_numeric(x, b, r, T2_inphase=None):
    y, weight = gauss_grid(b)
    a = bloch_steady(y, x / np.sqrt(r), r, 1.0, T2_inphase)[1]
    return weight @ a


def lorentz_numeric(x, c, r, n=4000):
    phi = -np.pi / 2 + np.pi * (np.arange(n) + 0.5) / n
    return bloch_steady(c * np.tan(phi), x / np.sqrt(r), r, 1.0)[1].mean()


def hom_signal(x, r):
    return x / (1 + x * x) / np.sqrt(r)


def gauss_signal(x, b, r):
    s = np.sqrt(1 + x * x)
    return x / s * np.sqrt(np.pi / 2) / b * erfcx(s / (np.sqrt(2) * b)) / np.sqrt(r)


def lorentz_signal(x, c, r):
    s = np.sqrt(1 + x * x)
    return x / (s * (s + c)) / np.sqrt(r)


def best_x(signal, low=-3.0, high=7.0, tol=1e-7):
    scale = signal(1.0)
    res = minimize_scalar(lambda q: -signal(np.exp(q)) / scale,
                          bounds=(low, high), method="bounded",
                          options={"xatol": tol})
    return np.exp(res.x)


def exchange_signal(x, b, r, k):
    """Packets whose Mz relaxes to the common mean at rate k (T2 = 1)."""
    y, weight = gauss_grid(b)
    line = 1 / (1 + y * y)
    w1 = x / np.sqrt(r)
    loss = 1 / r + k + w1**2 * line
    A = weight @ (1 / loss)
    mean_Mz = A / r / (1 - k * A)
    Mz = (1 / r + k * mean_Mz) / loss
    return w1 * (weight @ (line * Mz))


# Laboratory frame, linear field 2*B1*cos(wt): absorbed power is w*B1*a.
w, w0, w1, T1t, T2t = 60.0, 60.7, 1.2, 2.0, 1.0


def lab_frame(t, m):
    bx = 2 * w1 * np.cos(w * t)
    return [-w0 * m[1] - m[0] / T2t,
            w0 * m[0] - bx * m[2] - m[1] / T2t,
            bx * m[1] - (m[2] - 1) / T1t,
            2 * w1 * w * np.sin(w * t) * m[0]]


period = 2 * np.pi / w
times = [290 * period, 310 * period]
lab = solve_ivp(lab_frame, (0, times[1]), [0, 0, 1, 0], method="DOP853",
                t_eval=times, rtol=1e-9, atol=1e-11)
power_lab = (lab.y[3, 1] - lab.y[3, 0]) / (20 * period)
a_formula = w1 * T2t / (1 + ((w0 - w) * T2t)**2 + w1**2 * T1t * T2t)
# tolerance covers the counter-rotating field, of relative order w1/w
lab_error = abs(power_lab / (w * w1 * a_formula) - 1)
assert lab_error < 5e-3

# Steady state, and packet half width, from the solved linear equations.
for d, f, T1t, T2t in [(0.0, 0.3, 5, 2), (1.7, 0.9, 3, 1), (-4, 2.5, 8, 0.6)]:
    u, a, Mz = bloch_steady(d, f, T1t, T2t)
    den = 1 + (d * T2t)**2 + f * f * T1t * T2t
    assert np.isclose(a[0], f * T2t / den, rtol=1e-10)
    assert np.isclose(Mz[0], (1 + (d * T2t)**2) / den, rtol=1e-10)
    centre = bloch_steady(0, f, T1t, T2t)[1][0]
    half = brentq(lambda q: bloch_steady(q, f, T1t, T2t)[1][0] / centre - 0.5,
                  0, 100)
    assert np.isclose(half, np.sqrt(1 + f * f * T1t * T2t) / T2t, rtol=1e-8)

# Example: E' centre in an SiO2 film, rough typical values.
freq, temp = 9.5e9, 300.0
T1, T2 = 200e-6, 5e-6
sigma_B = 0.05e-3
g_perp, g_par, strain_B = 2.0004, 2.0018, 0.02e-3
cavity = 0.1e-3                 # tesla per sqrt(watt), round value
mod_freq = 100e3
muB = const.physical_constants["Bohr magneton"][0]
gamma = g_perp * muB / const.hbar
B0 = 2 * np.pi * freq / gamma
r = T1 / T2
b = gamma * sigma_B * T2

# gamma = g/2 in atomic units
B_au = const.physical_constants["atomic unit of mag. flux density"][0]
E_h = const.physical_constants["Hartree energy"][0]
assert np.isclose(gamma, g_perp / 2 / B_au * E_h / const.hbar, rtol=1e-7)

# Homogeneous maximum from the solved equations.
x_hom = best_x(lambda x: bloch_steady(0, x / np.sqrt(r), r, 1.0)[1][0])
assert abs(x_hom - 1) < 1e-4
max_hom = bloch_steady(0, x_hom / np.sqrt(r), r, 1.0)[1][0]
assert np.isclose(max_hom, 0.5 * np.sqrt(T2 / T1), rtol=1e-8)

# Packet averages against the closed forms.
for width in (0.5, 5.0, b):
    for x in (0.2, 1.0, 4.0, 30.0):
        assert np.isclose(gauss_numeric(x, width, r),
                          gauss_signal(x, width, r), rtol=1e-7)
        assert np.isclose(lorentz_numeric(x, width, r),
                          lorentz_signal(x, width, r), rtol=1e-7)
# broad limit; the residue is of order s/b
for x in (0.3, 1.0, np.sqrt(3), 4.0):
    g0 = 1 / (500 * np.sqrt(2 * np.pi))
    broad = np.pi * x / np.sqrt(r) * g0 / np.sqrt(1 + x * x)
    assert abs(gauss_numeric(x, 500.0, r) / broad - 1) < 0.01

# Positions of the maxima.
for c in (0.5, 20.0):
    roots = np.roots([1, 0, -2, -c])
    s_best = max(roots[np.abs(roots.imag) < 1e-9].real)
    x_num = best_x(lambda x: lorentz_numeric(x, c, r))
    assert np.isclose(x_num, np.sqrt(s_best**2 - 1), rtol=1e-3)
x_inh = best_x(lambda x: gauss_numeric(x, b, r))
assert np.isclose(x_inh, best_x(lambda x: gauss_signal(x, b, r)), rtol=1e-3)
max_inh = gauss_numeric(x_inh, b, r)
b_big = 1e5
x_law = (b_big * np.sqrt(np.pi / 2))**(1 / 3)
assert abs(best_x(lambda x: gauss_signal(x, b_big, r)) / x_law - 1) < 5e-3
x_est = (b * np.sqrt(np.pi / 2))**(1 / 3)

# Common limit at extreme power, residue of order (1 + b^2)/S.
x_far = 50 * b
far = 1 / (x_far / np.sqrt(r) * r)
assert abs(gauss_numeric(x_far, b, r) / far - 1) < 1e-3
assert abs(bloch_steady(0, x_far / np.sqrt(r), r, 1.0)[1][0] / far - 1) < 1e-3

# Exchange of Mz: none gives the packet law, fast gives a homogeneous law.
mean_L = np.sqrt(np.pi / 2) / b * erfcx(1 / (np.sqrt(2) * b))
for x in (0.5, 4.0, 20.0):
    assert np.isclose(exchange_signal(x, b, r, 0.0), gauss_signal(x, b, r),
                      rtol=1e-7)
    pooled = x / np.sqrt(r) * mean_L / (1 + x * x * mean_L)
    assert np.isclose(exchange_signal(x, b, r, 1e6), pooled, rtol=1e-4)
x_fast = best_x(lambda x: exchange_signal(x, b, r, 1e6), tol=1e-5)
assert abs(x_fast**2 * mean_L - 1) < 0.01
fast_ratio = exchange_signal(x_fast, b, r, 1e6) / max_inh
slow_ratio = exchange_signal(x_inh, b, r, 1 / r) / max_inh

# In-phase component relaxing with T1 instead of T2.
inphase_ratio = gauss_numeric(x_inh, b, r, T2_inphase=r) / max_inh

# Axial powder pattern with residual Gaussian strain.
cos2 = ((np.arange(400) + 0.5) / 400)**2
g_theta = np.sqrt(g_par**2 * cos2 + g_perp**2 * (1 - cos2))
shift = (g_theta - g_perp) * muB * B0 / const.hbar * T2
strain = gamma * strain_B * T2
probe = np.linspace(-strain, 4 * strain, 150)


def powder_signal(x):
    s = np.sqrt(1 + x * x)
    line = voigt_profile(probe[:, None] - shift[None, :], strain, s)
    return np.pi * x / s / np.sqrt(r) * line.mean(axis=1).max()


x_pow = best_x(powder_signal, -1.0, 6.0, 1e-4)
max_pow = powder_signal(x_pow)


def window(signal, x_top, top):
    f = lambda q: signal(np.exp(q)) / top - 0.9
    lo = np.exp(2 * brentq(f, -6, np.log(x_top)))
    hi = np.exp(2 * brentq(f, np.log(x_top), 9))
    return lo, hi


hom_lo, hom_hi = window(lambda x: hom_signal(x, r), x_hom, max_hom)
inh_lo, inh_hi = window(lambda x: gauss_signal(x, b, r), x_inh, max_inh)
slope0 = gauss_numeric(1e-4, b, r) / 1e-4
S_half = brentq(lambda x: gauss_numeric(x, b, r) / (slope0 * x) - 0.5,
                0.1, 10)**2

unit_B1 = 1 / (gamma * np.sqrt(T1 * T2))
w1_inh = x_inh / np.sqrt(T1 * T2)
packet_B = 1 / (gamma * T2)
broad_B = packet_B * np.sqrt(1 + x_inh**2)

print(f"microwave frequency: {freq/1e9:.2f} GHz")
print(f"temperature: {temp:.0f} K")
print(f"g used for the packets: {g_perp:.4f}")
print(f"resonance field B0: {B0*1e3:.1f} mT")
print(f"T1: {T1*1e6:.0f} us")
print(f"T2: {T2*1e6:.0f} us")
print(f"Gaussian spread sigma: {sigma_B*1e3:.3f} mT")
print(f"packet half width, low power: {packet_B*1e6:.3f} uT")
print(f"b = sigma*T2: {b:.2f} (no unit)")
print(f"cavity factor: {cavity*1e3:.2f} mT/sqrt(W)")
for name, x, top in (("homogeneous", x_hom, max_hom),
                     ("inhomogeneous", x_inh, max_inh)):
    B1 = x * unit_B1
    print(f"{name} maximum, S: {x*x:.3f} (no unit)")
    print(f"{name} maximum, B1: {B1*1e6:.4f} uT")
    print(f"{name} maximum, hbar*w1: "
          f"{const.hbar*gamma*B1/const.e*1e9:.4f} neV")
    print(f"{name} maximum, power: {(B1/cavity)**2*1e6:.2f} uW")
    print(f"{name} maximum, a/M0: {top:.5f} (no unit)")
print(f"cube-root estimate of inhom. S: {x_est**2:.2f} (no unit)")
print(f"inhom. half of linear signal at S: {S_half:.3f} (no unit)")
print(f"hom. within 10% of maximum: S {hom_lo:.3f} to {hom_hi:.3f}")
print(f"inhom. within 10% of maximum: S {inh_lo:.2f} to {inh_hi:.1f}")
print(f"power span, hom.: factor {hom_hi/hom_lo:.2f}")
print(f"power span, inhom.: factor {inh_hi/inh_lo:.1f}")
print("S | signal / own maximum: hom., inhom.")
for S in (0.01, 0.1, 1, 10, 100, 1000, 10000):
    x = np.sqrt(S)
    print(f"{S:g} | {hom_signal(x, r)/max_hom:.4f}, "
          f"{gauss_signal(x, b, r)/max_inh:.4f}")
print(f"packet half width at inhom. maximum: {broad_B*1e6:.2f} uT")
print(f"powder g parallel, g perp: {g_par:.4f}, {g_perp:.4f}")
print(f"powder strain sigma: {strain_B*1e3:.3f} mT")
print(f"powder maximum, S: {x_pow**2:.2f} (no unit)")
print(f"powder signal at S=100 / maximum: {powder_signal(10.0)/max_pow:.4f}")
print(f"exchange at rate 1/T1, signal factor: {slow_ratio:.3f}")
print(f"fast exchange, maximum at S: {x_fast**2:.2f} (no unit)")
print(f"fast exchange, maximum signal factor: {fast_ratio:.3f}")
print(f"w1*T2 at inhom. maximum: {w1_inh*T2:.3f} (no unit)")
print(f"in-phase part relaxing with T1, factor: {inphase_ratio:.3f}")
print(f"modulation frequency: {mod_freq/1e3:.0f} kHz")
print(f"modulation w_m*T1: {2*np.pi*mod_freq*T1:.1f} (no unit)")
print(f"sweep crossing packet half width in T1: {broad_B/T1*1e3:.1f} mT/s")
print(f"thermal polarization: "
      f"{np.tanh(const.h*freq/(2*const.k*temp)):.2e} (no unit)")
print(f"counter-rotating shift w1^2/(4 w0) * T2: "
      f"{w1_inh**2/(4*2*np.pi*freq)*T2:.1e} (no unit)")
print(f"lab-frame power test, relative error: {lab_error:.1e}")
print("OK")
```

Printed output:

```
microwave frequency: 9.50 GHz
temperature: 300 K
g used for the packets: 2.0004
resonance field B0: 339.3 mT
T1: 200 us
T2: 5 us
Gaussian spread sigma: 0.050 mT
packet half width, low power: 1.137 uT
b = sigma*T2: 43.98 (no unit)
cavity factor: 0.10 mT/sqrt(W)
homogeneous maximum, S: 1.000 (no unit)
homogeneous maximum, B1: 0.1798 uT
homogeneous maximum, hbar*w1: 0.0208 neV
homogeneous maximum, power: 3.23 uW
homogeneous maximum, a/M0: 0.07906 (no unit)
inhomogeneous maximum, S: 14.555 (no unit)
inhomogeneous maximum, B1: 0.6858 uT
inhomogeneous maximum, hbar*w1: 0.0794 neV
inhomogeneous maximum, power: 47.03 uW
inhomogeneous maximum, a/M0: 0.00406 (no unit)
cube-root estimate of inhom. S: 14.48 (no unit)
inhom. half of linear signal at S: 2.864 (no unit)
hom. within 10% of maximum: S 0.393 to 2.545
inhom. within 10% of maximum: S 2.38 to 143.5
power span, hom.: factor 6.48
power span, inhom.: factor 60.4
S | signal / own maximum: hom., inhom.
0.01 | 0.1980, 0.1084
0.1 | 0.5750, 0.3281
1 | 1.0000, 0.7644
10 | 0.5750, 0.9965
100 | 0.1980, 0.9278
1000 | 0.0632, 0.6775
10000 | 0.0200, 0.3379
packet half width at inhom. maximum: 4.48 uT
powder g parallel, g perp: 2.0018, 2.0004
powder strain sigma: 0.020 mT
powder maximum, S: 11.00 (no unit)
powder signal at S=100 / maximum: 0.8887
exchange at rate 1/T1, signal factor: 1.307
fast exchange, maximum at S: 35.73 (no unit)
fast exchange, maximum signal factor: 3.255
w1*T2 at inhom. maximum: 0.603 (no unit)
in-phase part relaxing with T1, factor: 0.168
modulation frequency: 100 kHz
modulation w_m*T1: 125.7 (no unit)
sweep crossing packet half width in T1: 22.4 mT/s
thermal polarization: 7.60e-04 (no unit)
counter-rotating shift w1^2/(4 w0) * T2: 3.0e-07 (no unit)
lab-frame power test, relative error: 2.2e-03
OK
```
